# Separating Segregation from Diffusion in a Delta Layer by Its Moments: a program that tests the result

```python
# RESULT UNDER TEST
# A delta layer buried by segregation has density exp(-z/L)/L for z > 0.
# Uniform diffusion for time t gives variance V = L^2 + 2 D t and leaves the
# third central moment M = 2 L^3 unchanged. Hence L = (M/2)^(1/3) and
# D t = (V - L^2)/2.
# z: position along growth (nm); L: segregation length (nm);
# D: diffusivity; t: anneal time. Profiles are stored as fractions per cell.
# Material parameters are rough values for boron in silicon.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.special import erfc

h = 0.1                                  # cell width, nm


def moments(z, weight):
    w = weight / weight.sum()
    mean = np.sum(w * z)
    return mean, np.sum(w * (z - mean)**2), np.sum(w * (z - mean)**3)


def recover(variance, third):
    length = np.cbrt(third / 2)
    return length, (variance - length**2) / 2


def make_grid(bottom, top):
    return bottom + h * (np.arange(round((top - bottom) / h)) + 0.5)


def buried_layer(z, length):
    lower = np.maximum(z - h / 2, 0)
    upper = np.maximum(z + h / 2, 0)
    w = np.exp(-lower / length) - np.exp(-upper / length)
    w[-1] += 1 - w.sum()                 # atoms still on the surface
    return w


def closed_form(z, length, s):
    return (np.exp(s**2 / (2 * length**2) - z / length)
            * erfc((s / length - z / s) / np.sqrt(2)) / (2 * length))


def implicit_solve(rhs, r, g):
    # Solves x - r * Laplacian(g x) = rhs with zero-flux walls.
    neighbours = np.full(rhs.size, 2.0)
    neighbours[[0, -1]] = 1.0
    bands = np.array([-r * g, 1 + r * neighbours * g, -r * g])
    return solve_banded((1, 1), bands, rhs)


def anneal(w, Dt, steps=1000, acceptor_ratio=0.0, debye=1.0):
    # acceptor_ratio converts a cell fraction to concentration/(2 ni).
    # Its screened potential u gives p/ni = exp(u); flux = -D d(C p/ni)/dz.
    one = np.ones(w.size)
    for _ in range(steps):
        g = one
        if acceptor_ratio > 0:
            u = implicit_solve(acceptor_ratio * w, (debye / h)**2, one)
            g = np.exp(u)
        w = implicit_solve(w, Dt / steps / h**2, g)
    return w


# Rough example parameters
L = 3.0                                  # nm
dose = 2e11                              # cm^-2
cap = 60.0                               # nm
t = 1800.0                               # s
T = 800 + const.zero_Celsius             # K
T_growth = 550 + const.zero_Celsius      # K
D0, Ea = 0.8, 3.5                        # cm^2/s, eV
growth_rate = 0.1                        # nm/s
layer = 0.136                            # nm
ni = 2e18                                # cm^-3 at anneal temperature
eps_r = 12.0
kB = const.k / const.e                   # eV/K
D = D0 * np.exp(-Ea / (kB * T))
D_growth = D0 * np.exp(-Ea / (kB * T_growth))
Dt = D * t * 1e14                        # nm^2
s = np.sqrt(2 * Dt)

# Layer-by-layer burial against continuum moments
R = np.exp(-layer / L)
floating, buried = 1.0, []
for _ in range(2000):
    buried.append((1 - R) * floating)
    floating *= R
_, V_layer, M_layer = moments(layer * np.arange(2000), np.array(buried))
# Tolerance allows for the finite layer spacing.
assert abs(V_layer / L**2 - 1) < 1e-3
assert abs(M_layer / (2 * L**3) - 1) < 1e-3

# Diffusion equation with reflecting walls
z = make_grid(-60, cap)
initial = buried_layer(z, L)
mean0, V0, M0 = moments(z, initial)
final = anneal(initial, Dt)
mean1, V1, M1 = moments(z, final)
L_rec, Dt_rec = recover(V1, M1)
exact = closed_form(z, L, s)
shape_error = np.max(np.abs(final / h - exact)) / exact.max()
assert shape_error < 3e-3                # finite time step
assert abs(mean1 - L) < 2e-3
assert abs(V1 - L**2 - 2 * Dt) < 5e-3    # finite cell width
assert abs(M1 / (2 * L**3) - 1) < 2e-3
assert abs(L_rec - L) < 5e-3 and abs(Dt_rec - Dt) < 1e-2

# Inversion on direct convolutions at other parameter pairs
wide = make_grid(-60, 200)
offset = h * np.arange(-400, 401)
for L_test, Dt_test in [(2.0, 3.0), (4.0, 10.0), (5.0, 1.0)]:
    kernel = np.exp(-offset**2 / (4 * Dt_test))
    blurred = np.convolve(buried_layer(wide, L_test),
                          kernel / kernel.sum(), mode="same")
    got = recover(*moments(wide, blurred)[1:])
    assert np.allclose(got, (L_test, Dt_test), atol=5e-3)

# Linear error propagation against a small change of the data
dM = 0.01 * M1
L_shift, Dt_shift = recover(V1, M1 + dM)
assert abs((L_shift - L_rec) / (dM / (6 * L**2)) - 1) < 0.02
assert abs((Dt_shift - Dt_rec) / (-dM / (6 * L)) - 1) < 0.02
L_10, Dt_10 = recover(V1, 1.1 * M1)

# Diffusion during growth: exaggerated case, summed over buried atoms
ratio = 0.1                              # growth diffusivity / speed, nm
s2 = 2 * ratio * (cap - z)
spread_grid = make_grid(-60, 100)
spread = np.exp(-(spread_grid[:, None] - z)**2 / (2 * s2)) / np.sqrt(s2)
_, V_g, M_g = moments(spread_grid, spread @ initial)
assert abs(V_g - L**2 - 2 * ratio * (cap - L)) < 0.02
assert abs(M_g - 2 * L**3 + 6 * ratio * L**2) < 0.05
real_ratio = D_growth * 1e14 / growth_rate
growth_dV = 2 * real_ratio * (cap - L)
growth_dM = -6 * real_ratio * L**2

# Charged acceptors: hole enhancement and screened built-in field
debye = 1e9 * np.sqrt(eps_r * const.epsilon_0 * const.k * T
                      / (2 * const.e**2 * ni * 1e6))
per_cell = dose / (h * 1e-7)             # cm^-3 for unit cell fraction
charged = anneal(initial, Dt, acceptor_ratio=per_cell / (2 * ni),
                 debye=debye)
_, V_c, M_c = moments(z, charged)
L_c, Dt_c = recover(V_c, M_c)
assert V_c > V1 and M_c < M1

# Depth-profiling response, smeared toward the substrate
sig_i, lam_i = 0.8, 1.0                  # nm
response = closed_form(-offset, lam_i, sig_i)
measured = np.convolve(final, response / response.sum(), mode="same")
_, V_i, M_i = moments(z, measured)
assert abs(V_i - V1 - sig_i**2 - lam_i**2) < 0.01
assert abs(M_i - M1 + 2 * lam_i**3) < 0.05
L_i, Dt_i = recover(V_i, M_i)

# Residual uniform background in two windows of equal width
background = 1e14                        # cm^-3


def windowed(low, high, level):
    inside = (z > low) & (z < high)
    data = final[inside] + level / per_cell
    return recover(*moments(z[inside], data)[1:])


L_off, Dt_off = windowed(-20, 40, background)
L_mid, Dt_mid = windowed(L - 30, L + 30, background)
L_cut, Dt_cut = windowed(L - 30, L + 30, 0.0)
assert abs(L_mid - L) < abs(L_off - L)

print(f"Segregation length L: {L:.2f} nm")
print(f"Dose: {dose:.1e} cm^-2; cap: {cap:.0f} nm")
print(f"Anneal: {T:.2f} K for {t:.0f} s")
print(f"Arrhenius D0: {D0:.1f} cm^2/s; Ea: {Ea:.1f} eV")
print(f"D at anneal: {D:.3e} cm^2/s")
print(f"Input Dt: {Dt:.3f} nm^2; 2Dt: {2*Dt:.3f} nm^2")
print(f"Diffusion width sqrt(2Dt): {s:.3f} nm")
print(f"Initial peak N/L: {dose/(L*1e-7):.2e} cm^-3")
print(f"Final peak: {final.max()*per_cell:.2e} cm^-3")
print(f"Mean before, after: {mean0:.3f}, {mean1:.3f} nm")
print(f"Variance before, after: {V0:.3f}, {V1:.3f} nm^2")
print(f"Third moment before, after: {M0:.3f}, {M1:.3f} nm^3")
print(f"Skewness before, after: {M0/V0**1.5:.3f}, {M1/V1**1.5:.3f}")
print(f"Largest shape error / peak: {shape_error:.1e}")
print(f"Recovered L: {L_rec:.3f} nm")
print(f"Recovered Dt: {Dt_rec:.3f} nm^2")
print(f"Recovered D: {Dt_rec*1e-14/t:.3e} cm^2/s")
print(f"Dt if all variance is diffusion: {V1/2:.3f} nm^2")
print(f"Third moment +10%: L {L_10:.3f} nm, Dt {Dt_10:.3f} nm^2")
print(f"Layer spacing: {layer:.3f} nm; retained R: {R:.4f}")
print(f"Layered variance: {V_layer:.4f} nm^2")
print(f"Layered third moment: {M_layer:.4f} nm^3")
print(f"Growth: {T_growth:.2f} K at {growth_rate:.1f} nm/s")
print(f"D at growth: {D_growth:.2e} cm^2/s")
print(f"Growth variance change: {growth_dV:.1e} nm^2")
print(f"Growth third-moment change: {growth_dM:.1e} nm^3")
print(f"Test D/v: {ratio:.1f} nm; third moment {M_g:.2f} nm^3")
print(f"Intrinsic density: {ni:.1e} cm^-3; eps_r: {eps_r:.0f}")
print(f"Debye length: {debye:.2f} nm")
print(f"Charged: variance {V_c:.3f} nm^2, third {M_c:.3f} nm^3")
print(f"Charged: L {L_c:.3f} nm, Dt {Dt_c:.3f} nm^2")
print(f"Response: sigma {sig_i:.1f} nm, decay {lam_i:.1f} nm")
print(f"Response: variance {V_i:.3f} nm^2, third {M_i:.3f} nm^3")
print(f"Response ignored: L {L_i:.3f} nm, Dt {Dt_i:.3f} nm^2")
print(f"Residual background: {background:.1e} cm^-3")
print(f"Window -20..40 nm: L {L_off:.3f} nm, Dt {Dt_off:.3f} nm^2")
print(f"Window -27..33 nm: L {L_mid:.3f} nm, Dt {Dt_mid:.3f} nm^2")
print(f"Same, no background: L {L_cut:.3f} nm, Dt {Dt_cut:.3f} nm^2")
print("tests ok")
```

Running it gives:

```
Segregation length L: 3.00 nm
Dose: 2.0e+11 cm^-2; cap: 60 nm
Anneal: 1073.15 K for 1800 s
Arrhenius D0: 0.8 cm^2/s; Ea: 3.5 eV
D at anneal: 2.926e-17 cm^2/s
Input Dt: 5.266 nm^2; 2Dt: 10.532 nm^2
Diffusion width sqrt(2Dt): 3.245 nm
Initial peak N/L: 6.67e+17 cm^-3
Final peak: 1.97e+17 cm^-3
Mean before, after: 3.000, 3.000 nm
Variance before, after: 8.999, 19.532 nm^2
Third moment before, after: 54.000, 54.000 nm^3
Skewness before, after: 2.000, 0.626
Largest shape error / peak: 3.1e-04
Recovered L: 3.000 nm
Recovered Dt: 5.266 nm^2
Recovered D: 2.925e-17 cm^2/s
Dt if all variance is diffusion: 9.766 nm^2
Third moment +10%: L 3.097 nm, Dt 4.971 nm^2
Layer spacing: 0.136 nm; retained R: 0.9557
Layered variance: 8.9985 nm^2
Layered third moment: 54.0000 nm^3
Growth: 823.15 K at 0.1 nm/s
D at growth: 2.98e-22 cm^2/s
Growth variance change: 3.4e-05 nm^2
Growth third-moment change: -1.6e-05 nm^3
Test D/v: 0.1 nm; third moment 48.60 nm^3
Intrinsic density: 2.0e+18 cm^-3; eps_r: 12
Debye length: 3.92 nm
Charged: variance 19.849 nm^2, third 53.556 nm^3
Charged: L 2.992 nm, Dt 5.449 nm^2
Response: sigma 0.8 nm, decay 1.0 nm
Response: variance 21.172 nm^2, third 52.000 nm^3
Response ignored: L 2.962 nm, Dt 6.198 nm^2
Residual background: 1.0e+14 cm^-3
Window -20..40 nm: L 3.306 nm, Dt 4.793 nm^2
Window -27..33 nm: L 2.978 nm, Dt 5.736 nm^2
Same, no background: L 2.980 nm, Dt 5.308 nm^2
tests ok
```
